# The site-energy distribution behind the Sips isotherm

## Problem

A surface in equilibrium with a gas at pressure $p$ and fixed temperature $T$ follows the Sips isotherm

$$\theta=\frac{(Kp)^a}{1+(Kp)^a},\qquad 0<a<1, \tag{1}$$

where $\theta$ is the occupied fraction of the sites and $K>0$ is an inverse pressure.

**(a)** Find, by continuation to complex pressure, the distribution of binding energies of Langmuir sites that reproduces (1).

**(b)** Find it again by Fourier transformation, without using (a).

**(c)** State what each route assumes.

**(d)** Evaluate the distribution for a model of NH₃ on silicon nitride with $a$ = 0.6.

## Premises and conventions

- **P1.** Each site is empty or holds one intact molecule. The sites do not interact, and their number and energies do not depend on the coverage.
- **P2.** The gas is ideal and in equilibrium with every site. The statistical weight of an occupied site, relative to the empty one, is then $K_s p$, where $K_s$ is the Langmuir constant of that site.
- **P3.** The binding energy $E$ is counted positive for attraction, and $K_s=K_\infty e^{E/kT}$, where $k$ is Boltzmann's constant and the prefactor $K_\infty$ is the same for all sites.
- **P4.** The energy may take any real value, and (1) holds for all $p>0$.

Define the reference energy $E_0$ by $K=K_\infty e^{E_0/kT}$, and put

$$x=Kp,\qquad y=\frac{E-E_0}{kT}.$$

Then $K_sp=xe^{y}$, and by P1 and P2 a site of reduced energy $y$ is occupied with probability $xe^y/(1+xe^y)$. Let $f(y)\,dy$ be the fraction of sites between $y$ and $y+dy$, with $f\ge0$ and $\int f\,dy=1$. The coverage is the mean occupation, so the equation to be solved for $f$ is

$$\int_{-\infty}^{\infty} f(y)\,\frac{xe^{y}}{1+xe^{y}}\,dy=\frac{x^a}{1+x^a}\qquad\text{for all }x>0. \tag{2}$$

Both routes lead to the solution

$$\boxed{\,f(y)=\frac{\sin\pi a}{2\pi\,[\cosh ay+\cos\pi a]}\,} \tag{3}$$

For $0<a<1$ we have $\sin\pi a>0$ and $\cosh ay\ge1>|\cos\pi a|$. The function (3) is therefore positive and continuous. It is even in $y$, and it is integrable because it falls off exponentially in both directions.

## (a) First route: continuation to complex pressure

### Step A1. Write the equation as a Stieltjes transform

Substitute $t=e^{-y}$, which is the value of $x$ at which a site of energy $y$ is half occupied. The occupation becomes $x/(x+t)$. Since $|dy|=dt/t$, the density of sites in the variable $t$ is

$$\rho(t)=\frac{f(-\ln t)}{t},\qquad \int_0^\infty\rho(t)\,dt=1. \tag{4}$$

Dividing (2) by $x$ gives

$$\int_0^\infty\frac{\rho(t)}{t+x}\,dt=G(x),\qquad G(z)\equiv\frac{z^{a-1}}{1+z^a}. \tag{5}$$

The plan is to bring Cauchy's formula for $G$ into the form of the left side and to read off $\rho$.

### Step A2. Locate the singularities

Take the principal branch of the powers, $-\pi<\arg z<\pi$, with the cut along the negative real axis. On the cut plane, including both banks of the cut, $|\arg z^a|\le\pi a<\pi$. Hence $z^a$ cannot equal $-1$, and the denominator of $G$ has no zero there. So $G$ is analytic in the cut plane and has continuous boundary values

$$G_\pm(t)=G(te^{\pm i\pi}),\qquad t>0,$$

on the upper and lower banks. Because $G$ is real on the positive axis, $G_-$ is the complex conjugate of $G_+$.

### Step A3. Apply Cauchy's formula

Fix $x>0$ and choose radii $r<\min(1,x)$ and $R>\max(1,x)$. Let the contour $C$ run anticlockwise round the circle $|z|=R$, along the upper bank from $-R$ to $-r$, clockwise round the circle $|z|=r$, and along the lower bank from $-r$ back to $-R$. It encloses $x$ once in the positive sense, so

$$G(x)=\frac{1}{2\pi i}\oint_C\frac{G(z)}{z-x}\,dz.$$

Bound the integral over each circle by its length times the largest modulus of the integrand. With the factor $1/2\pi$ included, the large and the small circle contribute at most

$$\frac{R^a}{(R^a-1)(R-x)}\qquad\text{and}\qquad\frac{r^a}{(1-r^a)(x-r)}$$

in modulus. The first bound tends to zero as $R\to\infty$. The second tends to zero as $r\to0$, because $a>0$.

On both banks $z=-t$, so that $dz/(z-x)=dt/(t+x)$. The upper bank is traversed from $t=R$ to $t=r$ and enters with a minus sign. The lower bank is traversed from $t=r$ to $t=R$ and enters with a plus sign. In the limit,

$$G(x)=\frac{1}{2\pi i}\int_0^\infty\frac{G_-(t)-G_+(t)}{t+x}\,dt=\int_0^\infty\frac{-\operatorname{Im}G_+(t)/\pi}{t+x}\,dt.$$

This has the form (5), with

$$\rho(t)=-\frac1\pi\operatorname{Im}G_+(t). \tag{6}$$

### Step A4. Evaluate the jump across the cut

On the upper bank $z^a=t^ae^{i\pi a}$ and $1/z=-1/t$. Therefore

$$G_+(t)=-\frac1t\,\frac{t^ae^{i\pi a}}{1+t^ae^{i\pi a}}=-\frac1t\,\frac{t^ae^{i\pi a}+t^{2a}}{1+2t^a\cos\pi a+t^{2a}},$$

where numerator and denominator have been multiplied by $1+t^ae^{-i\pi a}$. Equation (6) gives

$$\rho(t)=\frac{1}{\pi t}\,\frac{t^a\sin\pi a}{1+2t^a\cos\pi a+t^{2a}}. \tag{7}$$

By (4), $f=t\rho$. Divide numerator and denominator by $t^a$ and use $t^{a}+t^{-a}=2\cosh ay$:

$$f(y)=\frac{\sin\pi a}{\pi\,(t^{-a}+2\cos\pi a+t^{a})}=\frac{\sin\pi a}{2\pi\,[\cosh ay+\cos\pi a]}.$$

This is (3), and Step A3 shows that it satisfies (2).

### Step A5. Check the normalisation

As $x\to\infty$, the occupation of every site rises monotonically to 1. Since $f$ is positive, the monotone convergence theorem makes the left side of (2) tend to $\int f\,dy$. The right side tends to 1. Hence $f$ is normalised.

### Step A6. Prove uniqueness

Let $\tilde\rho$ be any continuous, normalised density on $t>0$ that satisfies (5), and define

$$\tilde G(z)=\int_0^\infty\frac{\tilde\rho(t)}{t+z}\,dt.$$

On any compact part of the cut plane $|t+z|$ has a positive lower bound, so $\tilde G$ is analytic there. It agrees with $G$ on the positive axis, and by the identity theorem it agrees with $G$ on the whole cut plane. At $z=-t_0+i\eta$, with $t_0>0$ and $\eta>0$,

$$-\frac1\pi\operatorname{Im}\tilde G(-t_0+i\eta)=\int_0^\infty\tilde\rho(t)\,\frac{\eta/\pi}{(t-t_0)^2+\eta^2}\,dt.$$

The Lorentzian has unit area on the real line and concentrates at $t_0$ as $\eta\to0$, so the right side tends to $\tilde\rho(t_0)$. The left side tends to $-\operatorname{Im}G_+(t_0)/\pi=\rho(t_0)$. Thus $\tilde\rho=\rho$, and (3) is the unique continuous density that solves (2).

## (b) Second route: Fourier deconvolution

### Step B1. Write the equation as a convolution

Put $u=\ln x$, and define the logistic function and its derivative,

$$L(v)=\frac{1}{1+e^{-v}},\qquad \ell(v)=L'(v)=\frac{1}{4\cosh^2(v/2)}.$$

The occupation of a site is $L(u+y)$ and the Sips coverage is $L(au)$, so (2) reads

$$\int_{-\infty}^\infty f(y)\,L(u+y)\,dy=L(au). \tag{8}$$

Both sides tend to 1 as $u\to\infty$ and are not integrable over $u$. Their slopes are integrable. Differentiation under the integral sign is allowed because $0<\ell\le1/4$ and $f$ has unit weight, and it gives

$$\int_{-\infty}^\infty f(y)\,\ell(u+y)\,dy=a\,\ell(au). \tag{9}$$

In Steps B1 to B3, $f(y)\,dy$ may stand for any probability distribution, including one with discrete classes of sites.

### Step B2. Transform the kernel

Use the convention

$$\hat g(q)=\int_{-\infty}^\infty g(v)\,e^{iqv}\,dv,\qquad g(v)=\frac1{2\pi}\int_{-\infty}^\infty\hat g(q)\,e^{-iqv}\,dq,$$

with $q$ real. In the integral for $\hat\ell$ substitute $w=L(v)$, so that $dw=\ell\,dv$ and $e^v=w/(1-w)$. The result is Euler's beta integral:

$$\hat\ell(q)=\int_0^1w^{iq}(1-w)^{-iq}\,dw=\frac{\Gamma(1+iq)\,\Gamma(1-iq)}{\Gamma(2)}.$$

With $\Gamma(1+iq)=iq\,\Gamma(iq)$ and the reflection formula $\Gamma(iq)\Gamma(1-iq)=\pi/\sin(i\pi q)$, this becomes

$$\hat\ell(q)=\frac{\pi q}{\sinh\pi q}. \tag{10}$$

It equals 1 at $q=0$ and has no zero on the real axis.

### Step B3. Solve for the transform of the distribution

Multiply (9) by $e^{iqu}$ and integrate over $u$. The double integral converges absolutely, so Fubini's theorem allows the order to be exchanged. The shift $v=u+y$ turns the left side into $\hat f(-q)\,\hat\ell(q)$. The scaling $v=au$ turns the right side into $\hat\ell(q/a)$. Dividing by $\hat\ell(q)$, and noting that the quotient is even in $q$, we obtain

$$\hat f(q)=\frac{\hat\ell(q/a)}{\hat\ell(q)}=\frac{\sinh\pi q}{a\,\sinh(\pi q/a)}. \tag{11}$$

A probability distribution is determined by its Fourier transform, so at most one distribution solves (2).

### Step B4. Set up the inversion

For large $|q|$, (11) behaves as $a^{-1}\exp[-\pi|q|(1/a-1)]$. For $a<1$ it is therefore integrable, and the inversion formula gives a continuous function. Use the evenness of $\hat f$, substitute $q=as$, and abbreviate $\varphi=\pi a$ and $b=ay$:

$$f(y)=\frac{J}{\pi},\qquad J=\int_0^\infty\frac{\sinh\varphi s}{\sinh\pi s}\,\cos bs\;ds. \tag{12}$$

### Step B5. Evaluate the integral by a series

For $s>0$ the geometric series gives $1/\sinh\pi s=2\sum_{n\ge0}e^{-(2n+1)\pi s}$. Hence

$$\frac{\sinh\varphi s}{\sinh\pi s}=\sum_{n=0}^\infty\left(e^{-c_n^-s}-e^{-c_n^+s}\right),\qquad c_n^\pm=(2n+1)\pi\pm\varphi.$$

All the $c_n^\pm$ are positive because $0<\varphi<\pi$. Each bracket is positive and their sum is integrable, so dominated convergence permits integration term by term after multiplication by $\cos bs$. For $c>0$,

$$\int_0^\infty e^{-cs}\cos bs\;ds=\frac{c}{c^2+b^2}=\operatorname{Re}\frac1{c\pm ib}.$$

Take the lower sign with $c_n^-$ and the upper sign with $c_n^+$, and write $\zeta=\varphi+ib$. Then

$$J=\operatorname{Re}\sum_{n=0}^\infty\left[\frac1{(2n+1)\pi-\zeta}-\frac1{(2n+1)\pi+\zeta}\right]=\operatorname{Re}\sum_{n=0}^\infty\frac{2\zeta}{(2n+1)^2\pi^2-\zeta^2}.$$

The partial-fraction expansion of the tangent, valid when $\zeta$ is not an odd multiple of $\pi$, is

$$\tan\frac\zeta2=\sum_{n=0}^\infty\frac{4\zeta}{(2n+1)^2\pi^2-\zeta^2}.$$

So $J=\tfrac12\operatorname{Re}\tan(\zeta/2)$. Multiplying the numerator and the denominator of $\sin(\zeta/2)/\cos(\zeta/2)$ by $2\cos(\zeta^*/2)$ gives

$$\tan\frac{\varphi+ib}{2}=\frac{\sin\varphi+i\sinh b}{\cos\varphi+\cosh b}.$$

Inserting the real part into (12),

$$f(y)=\frac1{2\pi}\,\frac{\sin\varphi}{\cosh b+\cos\varphi}=\frac{\sin\pi a}{2\pi\,[\cosh ay+\cos\pi a]},$$

which is again (3).

### Step B6. Show that the candidate solves the problem

Steps B1 to B5 show that a solution, if there is one, is (3). Conversely, (3) is integrable, so by the inversion theorem its transform is (11). In particular $\int f\,dy=\hat f(0)=1$. The two sides of (9) are then continuous, integrable functions with the same transform, so they are equal. The two sides of (8) can thus differ by a constant at most. Both tend to zero as $u\to-\infty$, the left side by dominated convergence, so the constant is zero and (2) holds.

## (c) What each route assumes

### The first route

The first route uses the fact that the Langmuir occupation $x/(x+t)$ is a rational function of pressure with a single pole, at $x=-t$. The poles of all the sites merge into the cut, and the jump across the cut measures their density.

Of the isotherm it requires a continuation that is analytic in the cut plane, has continuous boundary values on the banks, and makes the integrals over both circles vanish. Cauchy's formula does not fix the sign of the jump, so positivity has to be read from (7). Uniqueness was proved among continuous densities. Since the identity theorem needs agreement on no more than an interval, that proof still holds if (1) is prescribed on a finite range of pressures.

The condition $a<1$ enters in Step A2. At $a=1$, $G=1/(1+z)$ has a pole on the negative axis, which by (5) corresponds to all sites having $t=1$. For $a>1$, $G$ has poles at $z=e^{\pm i\pi/a}$, inside the cut plane. The Stieltjes transform of a density is analytic there, so no density exists.

### The second route

The second route uses the fact that the occupation depends on $\ln x$ and $y$ through their sum, and that the transform (10) of its slope has no real zero. The pressure stays real throughout.

Of the isotherm it requires the slope $d\theta/d\ln p$ to be integrable and known on the whole axis of $\ln p$. Continuity of $f$ is not assumed: it follows from the integrability of (11). Uniqueness therefore holds among all probability distributions, and no set of discrete site classes reproduces (1). Positivity again has to be read from the final formula.

The condition $a<1$ enters in Step B4. At $a=1$, (11) gives $\hat f=1$, so all sites have $y=0$ and (1) is a single Langmuir isotherm. For $a>1$, (11) grows without bound, whereas a probability distribution has $|\hat f|\le1$. The two routes thus agree that independent Langmuir sites cannot produce an exponent above 1.

### Premises common to both

Both routes start from (2), which rests on P1 and P2. What they determine is the distribution of $\ln(K_s/K)$. Premise P3 turns this into a distribution of energies,

$$N(E)=\frac1{kT}\,f\!\left(\frac{E-E_0}{kT}\right),\qquad\int_{-\infty}^\infty N(E)\,dE=1. \tag{13}$$

The isotherm fixes $K$, so the centre $E_0$ requires a separate value of $K_\infty$.

The unbounded energy range in P4 cannot be dropped on the side of strong binding. By (2) and monotone convergence, $\theta/x\to\int f e^y\,dy$ as $x\to0$, and this limit is finite if the energies have an upper bound. For (1), however, $\theta/x=x^{a-1}/(1+x^a)$ diverges. The solution (3) meets this requirement through its tails,

$$f(y)\sim\frac{\sin\pi a}{\pi}\,e^{-a|y|}\qquad(|y|\to\infty), \tag{14}$$

which make $fe^y$ grow as $e^{(1-a)y}$ at large positive $y$.

Both routes work at one temperature. To see what this implies, define the cumulants $\kappa_n$ of $y$ by $\ln\hat f=\sum_n\kappa_n(iq)^n/n!$. Applying $\ln(z/\sinh z)=-z^2/6+z^4/180-\dots$ to the two factors in (11) gives

$$\kappa_2=\frac{\pi^2}{3}\left(\frac1{a^2}-1\right),\qquad\kappa_4=\frac{2\pi^4}{15}\left(\frac1{a^4}-1\right). \tag{15}$$

The cumulants of $E$ are $(kT)^n\kappa_n$ for $n\ge2$. A given $N(E)$ therefore fixes both $(kT/a)^2-(kT)^2$ and $(kT/a)^4-(kT)^4$. Their quotient fixes $(kT/a)^2+(kT)^2$, and hence $T$ and $a$ separately. A temperature-independent distribution of energies thus yields the form (1), with $0<a<1$, at no more than one temperature.

## (d) Model of NH₃ on silicon nitride

Let NH₃ bind to a model silicon nitride surface according to P1 to P4, with $a$ = 0.6 at $T$ = 500 K, where $kT$ = 43.1 meV. Take as assumed parameters $E_0$ = 0.8 eV and $K$ = 0.01 Pa⁻¹. The numbers below are those of this model.

**Height and width.** The density (3) is largest at $y=0$, where

$$f(0)=\frac{\sin\pi a}{2\pi(1+\cos\pi a)}=\frac{1}{2\pi}\tan\frac{\pi a}{2}.$$

It falls to half this value when the denominator has doubled, that is, when $\cosh ay=2+\cos\pi a$. The full width at half maximum is therefore

$$\Delta y=\frac2a\operatorname{arcosh}(2+\cos\pi a).$$

The standard deviation is $\sqrt{\kappa_2}$ from (15), and the decay length of the tails is $1/a$ from (14). Equation (13) converts each quantity to energy.

| Quantity | In the variable $y$ | In the variable $E$ |
|---|---|---|
| Peak density | 0.219 | 5.08 eV⁻¹ |
| Full width at half maximum | 3.72 | 160 meV |
| Standard deviation | 2.42 | 104 meV |
| Decay length of the tails | 1.67 | 71.8 meV |

**Fractions of sites.** The fraction of sites with reduced energy below $y$ is

$$F(y)=\frac12+\frac1{\pi a}\arctan\!\left[\tan\frac{\pi a}2\,\tanh\frac{ay}2\right], \tag{16}$$

since the derivative of this expression is (3) and it vanishes as $y\to-\infty$. The fraction within $kT$ of $E_0$ is $F(1)-F(-1)$ = 0.405.

Premise P4 admits sites with $E<0$, and their fraction is $\delta=F(-E_0/kT)$ = 7.32 × 10⁻⁶. Split the coverage as $\theta=(1-\delta)\theta_++\delta\,\theta_-$, where $\theta_+$ and $\theta_-$ are the mean occupations of the sites with positive and negative $E$. Both lie between 0 and 1, so $|\theta-\theta_+|=\delta\,|\theta_--\theta_+|\le\delta$. Removing the sites with $E<0$ and renormalising thus changes the coverage by at most 7.32 × 10⁻⁶ at any pressure.

**Coverage.** The table compares (1) with a numerical integration of the left side of (2), using the density (3). The last column is the coverage of a surface on which every site has the energy $E_0$.

| $p$ (Pa) | $Kp$ | Sips isotherm (1) | Integral in (2) | $Kp/(1+Kp)$ |
|---|---|---|---|---|
| 1 | 0.0100 | 0.05935 | 0.05935 | 0.009901 |
| 10 | 0.100 | 0.2008 | 0.2008 | 0.09091 |
| 100 | 1 | 0.5000 | 0.5000 | 0.5000 |
| 2000 | 20 | 0.8578 | 0.8578 | 0.9524 |

Since $x^a>x$ for $x<1$ and $x^a<x$ for $x>1$, the spread of energies raises the coverage below $p=1/K$ and lowers it above. By (1), the coverages $1/10$ and $9/10$ are reached at $x^a=1/9$ and $x^a=9$. Passing from one to the other takes a pressure ratio of $9^{2/a}$ = 1520 on the model surface, against $9^2$ = 81 on a surface with a single binding energy.